# Maxwell's effective gas diffusivity among impermeable spheres in vapour infiltration: a program that tests the result

```python
"""
Result under test: impermeable spheres filling a fraction phi = 1 - e of a gas
give, in Maxwell's closure, D_eff/D0 = 2e/(3-e).
  e      porosity (gas volume / total volume)
  D0     diffusivity of the free gas
  D_eff  flux per TOTAL area divided by gradient of concentration in the gas
The diffusivity for spreading inside the pores is D_eff/e.
Independent roads: radial integration, a multipole solution of a simple cubic
array, and reflected random walks. Then a vapour infiltration example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import lpmv


def maxwell(e):
    return 2 * e / (3 - e)


def dipole_ratio(r, f, q, layers, d_outside):
    """Integrate the cos(theta) amplitude f and radial flux q = D f' outwards
    through layers (end radius, D). Outside, f = A r + B/r^2.
    Returns B/(A r^3) at the last radius."""
    for r_end, d in layers:
        sol = solve_ivp(lambda s, y: [y[1] / d, -2 * y[1] / s + 2 * d * y[0] / s**2],
                        (r, r_end), [f, q], rtol=1e-10, atol=1e-13)
        f, q = sol.y[:, -1]
        r = r_end
    slope = q / d_outside
    return (f / r - slope) / (2 * f / r + slope)


# ---- isolated sphere, Maxwell's equivalent sphere, neutral coated sphere ----
single = 27 * dipole_ratio(1.0, 1.0, 0.0, [(3.0, 1.0)], 1.0)
assert abs(single - 0.5) < 1e-6


def homogeneous(d):
    return dipole_ratio(1e-3, 1e-3, d, [(1.0, d)], 1.0)


assert abs(homogeneous(0.4) - (1 - 0.4) / (2 + 0.4)) < 1e-6
closure_rows = []
for e in (0.9, 0.8, 0.5):
    phi = 1 - e
    matched = brentq(lambda d: homogeneous(d) - single * phi, 0.05, 1.0)
    neutral = brentq(lambda d: dipole_ratio(phi**(1 / 3), 1.0, 0.0,
                                            [(1.0, 1.0)], d), 0.05, 1.0)
    assert abs(matched - maxwell(e)) < 1e-5
    assert abs(neutral - maxwell(e)) < 1e-5
    closure_rows.append((e, matched, neutral))


# ---- simple cubic array, cell side 1, concentration drop 1 along z ----
def cubic_array(phi, lmax=21, npts=20):
    """Returns (D_eff/D0 from face flux, D_eff/D0 from sphere-surface integral,
    gradient felt by each sphere divided by the mean gradient)."""
    a = (3 * phi / (4 * np.pi))**(1 / 3)
    modes = [(l, m) for l in range(1, lmax + 1, 2) for m in range(0, l + 1, 4)]

    def basis(x, y, z):
        r = np.sqrt(x * x + y * y + z * z)
        angle = np.arctan2(y, x)
        cols = [(r**l + l / (l + 1) * a**(2 * l + 1) / r**(l + 1))
                * lpmv(m, l, z / r) * np.cos(m * angle) for l, m in modes]
        return np.array(cols).T

    t, w = np.polynomial.legendre.leggauss(npts)
    t, w = (t + 1) / 4, w / 2
    p, s = [g.ravel() for g in np.meshgrid(t, t)]
    weight = np.outer(w, w).ravel()
    half = np.full_like(p, 0.5)
    h = 1e-5
    value_top = basis(p, s, half)
    slope_top = (basis(p, s, half + h) - basis(p, s, half - h)) / (2 * h)
    slope_side = (basis(half + h, p, s) - basis(half - h, p, s)) / (2 * h)
    root = np.sqrt(weight)[:, None]
    matrix = np.vstack([value_top * root, slope_side * root])
    target = np.concatenate([0.5 * root[:, 0], np.zeros(len(p))])
    scale = np.linalg.norm(matrix, axis=0)
    coef = np.linalg.lstsq(matrix / scale, target, rcond=1e-13)[0] / scale
    face_flux = weight @ (slope_top @ coef)

    # integral of c n_z over the sphere, by quadrature over the sphere surface
    mu, wmu = np.polynomial.legendre.leggauss(24)
    az = 2 * np.pi * np.arange(48) / 48
    mm, aa = [g.ravel() for g in np.meshgrid(mu, az)]
    ww = np.tile(wmu, 48) * 2 * np.pi / 48
    st = np.sqrt(1 - mm**2)
    c_surface = basis(a * st * np.cos(aa), a * st * np.sin(aa), a * mm) @ coef
    surface = 1 - a**2 * np.sum(ww * c_surface * mm)
    return face_flux, surface, coef[0]


dilute_phi = 1e-3
dilute_slope = (1 - cubic_array(dilute_phi)[0]) / dilute_phi
assert abs(dilute_slope - 1.5) < 3e-3      # next order is 0.75*phi

array_rows = []
for e in (0.9, 0.8, 0.7, 0.6, 0.5):
    flux, surface, felt = cubic_array(1 - e)
    # nearly touching spheres converge more slowly in the multipole order
    assert abs(flux - surface) < (1e-4 if e > 0.65 else 3e-3)
    if e > 0.65:
        assert abs(flux / maxwell(e) - 1) < 0.01
        assert abs(felt - 1 / (1 + (1 - e) / 2)) < 0.01
    if e < 0.85:
        assert flux < maxwell(e)
    array_rows.append((e, maxwell(e), 1 - 1.5 * (1 - e), flux, surface, felt))

# ---- random walks in the pores of the same array ----
rng = np.random.default_rng(7)
e_walk = 0.8
radius = (3 * (1 - e_walk) / (4 * np.pi))**(1 / 3)
start = rng.random((40000, 3)) - 0.5
start = start[np.sum(start**2, axis=1) > radius**2][:20000]
pos = start.copy()
step, nsteps = 0.04, 1900
for _ in range(nsteps):
    pos += step * rng.standard_normal(pos.shape)
    rel = pos - np.rint(pos)
    dist = np.sqrt(np.einsum('ij,ij->i', rel, rel))
    hit = np.nonzero(dist < radius)[0]
    pos[hit] += rel[hit] * (2 * (radius - dist[hit]) / dist[hit])[:, None]
walk_ratio = np.mean((pos - start)**2) / (step**2 * nsteps)
# statistical error about 0.6 %, finite step error of similar size
assert abs(walk_ratio - maxwell(e_walk) / e_walk) < 0.03

# ---- worked example: carbon infiltration from methane in nitrogen ----
T, p_torr, x_methane = 1300.0, 100.0, 0.1
D0, grain, e = 20e-4, 100e-6, 0.8          # m^2/s, m, porosity
gamma, half_thickness = 1e-6, 0.01         # reaction probability, m
phi = 1 - e
mass = 16.043 * const.atomic_mass
kT = const.k * T
speed = np.sqrt(8 * kT / (np.pi * mass))
# speeds in units of sqrt(kT/m): one-sided wall flux per density = speed/4
wall = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(wall * np.sqrt(kT / mass) / (speed / 4) - 1) < 1e-8
k_wall = gamma * speed / 4
area = 3 * phi / grain
D_eff = maxwell(e) * D0
length = np.sqrt(D_eff / (k_wall * area))
centre = 1 / np.cosh(half_thickness / length)

# finite-difference slab with fixed surface concentration
n = 801
dz = 2 * half_thickness / (n + 1)
band = np.ones((3, n))
band[1] = -2 - k_wall * area * dz**2 / D_eff
rhs = np.zeros(n)
rhs[0] = rhs[-1] = -1
centre_fd = solve_banded((1, 1), band, rhs)[n // 2]
assert abs(centre_fd - centre) < 1e-5

# ---- neglected effects ----
# one CH4 in, two H2 out, nitrogen at rest; unit diffusive driving flux.
# All pair diffusivities are taken equal. In the real mixture methane-hydrogen
# diffusion is about three times faster than methane-nitrogen, and the flux at a
# hydrogen-free face then lies slightly above the diffusive value, not below it.
n_methane = np.linalg.solve([[1 - x_methane, -x_methane], [2, 1]], [1, 0])[0]
assert abs(n_methane - 1 / (1 + x_methane)) < 1e-12
free_path = 3 * D0 / speed
sphere_chord = quad(lambda b: 2 * np.sqrt(1 - b * b) * 2 * b, 0, 1)[0] * grain
assert abs(sphere_chord / (4 * grain / 3) - 1) < 1e-7
pore_chord = sphere_chord * e / phi
knudsen_loss = 1 - 1 / (1 + free_path / pore_chord)


def reactive_dipole(da):
    return (1 - da) / (2 + da)


test_da = 0.3
reactive_num = 27 * dipole_ratio(1.0, 1.0, test_da, [(3.0, 1.0)], 1.0)
assert abs(reactive_num - reactive_dipole(test_da)) < 1e-6
damkohler = k_wall * grain / D0
b = reactive_dipole(damkohler)
reaction_shift = (1 - 2 * b * phi) / (1 + b * phi) / maxwell(e) - 1
array_shift = array_rows[1][3] / maxwell(e) - 1
assert max(knudsen_loss, abs(reaction_shift), abs(array_shift)) < 1 - n_methane

# ---- output ----
print(f"isolated sphere: dipole coefficient / a^3 = {single:.6f}")
print("porosity | D/D0 matched far field | D/D0 neutral coated sphere")
for row in closure_rows:
    print("  %.1f  %.6f  %.6f" % row)
print(f"cubic array, phi = {dilute_phi}: (1 - D/D0)/phi = {dilute_slope:.5f}")
print("porosity | Maxwell | 1-1.5phi | array: face flux | surface | felt gradient/G")
for row in array_rows:
    print("  %.1f  %.5f  %.5f  %.5f  %.5f  %.5f" % row)
print(f"random walk, porosity {e_walk}: pore diffusivity/D0 = {walk_ratio:.3f}")
print(f"Maxwell D_eff/(e D0) = {maxwell(e_walk)/e_walk:.4f}")
print(f"walkers = {len(start)}, steps = {nsteps}, step = {step} cell sides")
print(f"temperature = {T:.0f} K, pressure = {p_torr:.0f} Torr")
print(f"methane mole fraction = {x_methane}")
print(f"free-gas diffusivity D0 = {D0*1e4:.1f} cm2/s")
print(f"grain radius = {grain*1e6:.0f} um, porosity = {e}")
print(f"reaction probability = {gamma:.1e}")
print(f"slab half-thickness = {half_thickness*100:.1f} cm")
print(f"D_eff/D0 = {maxwell(e):.4f}, D_eff = {D_eff*1e4:.2f} cm2/s")
print(f"methane mean speed = {speed:.0f} m/s")
print(f"wall reaction velocity k = {k_wall*100:.4f} cm/s")
print(f"grain area per volume = {area/100:.1f} 1/cm")
print(f"volume reaction rate k*S = {k_wall*area:.3f} 1/s")
print(f"penetration length = {length*100:.2f} cm")
print(f"centre/surface methane: cosh law {centre:.4f}, finite differences {centre_fd:.4f}")
print(f"net molar outflow, if all pair diffusivities were equal: local flux factor = {n_methane:.4f}")
print(f"net molar outflow, if all pair diffusivities were equal: flux loss = {100*(1-n_methane):.2f} %")
print(f"effective free path from diffusivity = {free_path*1e6:.2f} um, mean pore chord = {pore_chord*1e6:.0f} um")
print(f"wall collisions: diffusivity loss = {100*knudsen_loss:.2f} %")
print(f"grain Damkohler number = {damkohler:.2e}")
print(f"grain reaction: D_eff change = {100*reaction_shift:.5f} %")
print(f"cubic array against Maxwell: D_eff change = {100*array_shift:.3f} %")
print("all tests passed")
```

Printed output:

```
isolated sphere: dipole coefficient / a^3 = 0.500000
porosity | D/D0 matched far field | D/D0 neutral coated sphere
  0.9  0.857143  0.857143
  0.8  0.727273  0.727273
  0.5  0.400000  0.400000
cubic array, phi = 0.001: (1 - D/D0)/phi = 1.49925
porosity | Maxwell | 1-1.5phi | array: face flux | surface | felt gradient/G
  0.9  0.85714  0.85000  0.85711  0.85711  0.95259
  0.8  0.72727  0.70000  0.72670  0.72670  0.91099
  0.7  0.60870  0.55000  0.60566  0.60566  0.87631
  0.6  0.50000  0.40000  0.49012  0.49012  0.84980
  0.5  0.40000  0.25000  0.37442  0.37483  0.83356
random walk, porosity 0.8: pore diffusivity/D0 = 0.915
Maxwell D_eff/(e D0) = 0.9091
walkers = 20000, steps = 1900, step = 0.04 cell sides
temperature = 1300 K, pressure = 100 Torr
methane mole fraction = 0.1
free-gas diffusivity D0 = 20.0 cm2/s
grain radius = 100 um, porosity = 0.8
reaction probability = 1.0e-06
slab half-thickness = 1.0 cm
D_eff/D0 = 0.7273, D_eff = 14.55 cm2/s
methane mean speed = 1310 m/s
wall reaction velocity k = 0.0327 cm/s
grain area per volume = 60.0 1/cm
volume reaction rate k*S = 1.965 1/s
penetration length = 2.72 cm
centre/surface methane: cosh law 0.9361, finite differences 0.9361
net molar outflow, if all pair diffusivities were equal: local flux factor = 0.9091
net molar outflow, if all pair diffusivities were equal: flux loss = 9.09 %
effective free path from diffusivity = 4.58 um, mean pore chord = 533 um
wall collisions: diffusivity loss = 0.85 %
grain Damkohler number = 1.64e-05
grain reaction: D_eff change = 0.00084 %
cubic array against Maxwell: D_eff change = -0.078 %
all tests passed
```
